# McLachlan's first-order correction to Hückel spin populations in π radicals, part 2

McLachlan's method corrects Hückel π spin populations $\rho_r$ to first order for exchange between unpaired and paired electrons. Proton couplings are $a_{\mathrm H}=Q\rho_r$. Units: Ry, bohr, $e^2=2$.

The Hückel matrix $H$ (diagonal $\alpha_r$, bonds $\beta<0$) has $N$ orbitals $\psi_k=\sum_rc_{kr}\chi_r$ with energies $\varepsilon_k$: $n$ doubly occupied (set $D$), the SOMO (index 0), the rest empty (set $V$). $\rho^0_r=c_{0r}^2$; $P_m[M]$ projects on the $m$ lowest eigenvectors of $M$; $a_{r\sigma}$ annihilates, $n_r$ counts electrons on $r$; $\Phi$ is the UHF determinant.

**A3:** $H=(1-\theta)F^\uparrow+\theta F^\downarrow$.

**Lemma 1:** with core matrix $h$, repulsions $\gamma_{rt}$, densities $P^\sigma$, $P=P^\uparrow+P^\downarrow$,
$$F^\sigma=h+G^\sigma,\qquad G^\sigma_{rs}=\delta_{rs}\sum_t\gamma_{rt}P_{tt}-\gamma_{rs}P^\sigma_{rs}.$$
$K_{rs}=\gamma_{rs}c_{0r}c_{0s}$; one-centre (A4): $K_{rs}=\delta_{rs}\gamma\rho^0_r$, $\lambda=-\gamma/(2\beta)$.

Spins see $H+gV^\sigma$ at first order ($g=1$: UHF), $V^\uparrow=-\theta K$, $V^\downarrow=(1-\theta)K$; $x^\sigma_{pq}=V^\sigma_{pq}/(\varepsilon_p-\varepsilon_q)$. $\delta P^\sigma[\cdot]$ is the linear response:
$$\rho_r=\rho_r^0+\delta P^\uparrow_{rr}[-\theta K]-\delta P^\downarrow_{rr}[(1-\theta)K].\tag{7}$$
$$\delta\rho_r=2\sum_{i\in D,\,a\in V}(x^\uparrow_{ia}-x^\downarrow_{ia})c_{ir}c_{ar}+2c_{0r}\Big[\sum_{a\in V}x^\uparrow_{0a}c_{ar}-\sum_{i\in D}x^\downarrow_{i0}c_{ir}\Big].\tag{8}$$
The second term reshapes the SOMO, the natural orbital of occupation 1.

$$\pi^\sigma_{rs}=2\sum_{i\in\mathrm{occ}(\sigma)}\ \sum_{a\in\mathrm{virt}(\sigma)}\frac{c_{ir}c_{is}c_{ar}c_{as}}{\varepsilon_i-\varepsilon_a},\tag{1}$$
$$\rho_r=\rho^0_r-\gamma\sum_s\big[\theta\,\pi^\uparrow_{rs}+(1-\theta)\,\pi^\downarrow_{rs}\big]\rho^0_s,\qquad\sum_r\rho_r=1.\tag{2}$$
For $\theta=0$, $\pi_{rs}=2\pi^\downarrow_{rs}$:
$$\rho_r=c_{0r}^2+\lambda\sum_s\beta\pi_{rs}\,c_{0s}^2 .\tag{3}$$
Sum rule: $\sum_r\pi^\sigma_{rs}=0$.

$H'$ is $H$ with $\alpha_r'=\alpha_r+2\lambda\beta c_{0r}^2$, orbitals $c'_{ir}$. For $\theta=0$ and $\theta=1$:
$$\rho^{\mathrm{diag}}_r=c_{0r}^2+\sum_{i=1}^{n}\big(c'^{\,2}_{ir}-c_{ir}^2\big)\tag{4}$$
$$\rho^{\mathrm{diag},1}_r=\sum_{i=1}^{n+1}c'^{\,2}_{ir}-\sum_{i=1}^{n}c_{ir}^2.\tag{9}$$

**Lemma 3:** $\pi^\uparrow_{rs}-\pi^\downarrow_{rs}=\partial c_{0r}^2/\partial\alpha_s$.

**Lemma 4:** alternants have bonds only between starred ($s_r=+1$) and unstarred ($s_r=-1$) atoms, equal $\alpha_r$; $S=\mathrm{diag}(s_r)$. (ii) For any diagonal $V$, $P_m[H+V]_{rr}=1-P_{N-m}[H-V]_{rr}$. (iii) Neutral odd alternants have $P_{rr}=1$; the SOMO vanishes on unstarred atoms, and its coefficients around each sum to zero.

**(b)** For neutral odd alternants $\pi^\uparrow=\pi^\downarrow$, so (2) is $\theta$-independent; for even-alternant ions, $\rho(\text{anion},\theta)=\rho(\text{cation},1-\theta)$.

**(d)** In a connected neutral odd alternant radical every unstarred atom has $\rho_r<0$: for $r$ unstarred, $s$ starred, $\pi^\downarrow_{rs}=\frac1{2\pi}\int_{-\infty}^{\infty}G_{rs}(iy)^2\,dy>0$, $G(z)=(z-H)^{-1}$.

Example: $\alpha=0$, $\beta=-0.18$ Ry, $\lambda=1.2$, $\gamma=0.432$ Ry, $Q=-2.30\times10^{-8}$ Ry ($-2.700$ mT).

**The second-order error of the diagonalization.** For a neutral odd alternant let $V=H'-H$, and let $c_0'$ be the middle orbital of $H+V$. The map $S$ sends it to the middle orbital of $H-V$, which has the same squares. Lemma 4(ii) with $m=n$ gives $P_n[H+V]_{rr}+P_n[H-V]_{rr}=1-c'^{\,2}_{0r}$, and at $V=0$, $2P_n[H]_{rr}=1-c_{0r}^2$. The part of the sum in (4) that is even in $\lambda$ is half the difference,
$$\tfrac12\big(P_n[H+V]+P_n[H-V]\big)_{rr}-P_n[H]_{rr}=\tfrac12\big(c_{0r}^2-c'^{\,2}_{0r}\big).\tag{10}$$
This starts at order $\lambda^2$, since Lemma 3 and (b) show that $c_{0r}^2$ has no linear change. Formula (9) equals (4) plus $c'^{\,2}_{0r}-c_{0r}^2$, so its even part is the negative of (10). The mean of (4) and (9), both available from the same $H'$, differs from $c_{0r}^2$ by an odd function of $\lambda$ and errs only at order $\lambda^3$. For an ion of an even alternant, the correction is already odd when the $m=N/2$ lowest orbitals are perturbed, as in (4) for the anion and (9) for the cation, since Lemma 4(ii) then reads $P_m[H+V]_{rr}+P_m[H-V]_{rr}=1$. Formula (9) for the anion and (4) for the cation have $m\ne N/2$ and in general keep even terms. In any molecule, the correction term of (3) is recovered by evaluating (4) with a small $\pm\lambda'$ and scaling half the difference by $\lambda/\lambda'$, with an error that vanishes as $\lambda'^2$; adding $c_{0r}^2$ gives the populations (3). The higher-order terms of (4) are not those of UHF, for two reasons: the feedback terms are dropped, and computing the down-spin response under a reversed sign reverses all its terms of even order.

**Level crossing.** $V$ is diagonal with entries between $-\gamma\max_r\rho^0_r$ and 0, so every level moves down by at most $\gamma\max_r\rho^0_r$. The gap is safe if this is less than $\varepsilon_0-\varepsilon_n$. Otherwise it must be inspected, for after a crossing the $n$ lowest orbitals of $H'$ include the descendant of the SOMO and (4) is meaningless. If the SOMO is degenerate, as in the benzene ions, $\rho^0$ is not defined by $H$ and the theorem does not apply.

**The choice of $\theta$.** In the one-centre model $F^\uparrow_{rr}=h_{rr}+\gamma P^\downarrow_{rr}$ and $F^\downarrow_{rr}=h_{rr}+\gamma P^\uparrow_{rr}$. For a neutral odd alternant $P_{rr}=1$, so the mean Fock matrix is $h+\gamma/2$, exactly of Hückel form, and A3 holds with $\theta=\tfrac12$; by (b) formula (3) is then the true first-order result. For an ion of an even alternant, Lemma 4(ii) with $V=0$ and $m=N/2$ gives $P_m[H]_{rr}=\tfrac12$, so in the strictly one-centre model $F^\uparrow=h+\gamma/2$ for the anion and $F^\downarrow=h+\gamma/2$ for the cation, and A3 holds with $\theta=0$ and $\theta=1$ respectively. With two-centre repulsion A3 must also absorb the Coulomb field of the net charge into $H$, and the identification then no longer fixes $\theta$. The substitution $a_{r\sigma}\to s_ra^\dagger_{r\sigma}$ leaves the hopping unchanged and reverses $n_r-1$, so an interaction quadratic in $n_r-1$ gives paired anions and cations equal spin populations. By (b), this is respected by $\theta=\tfrac12$ for both ions, or by $\theta=0$ for the anion with $\theta=1$ for the cation (the polarizability of the neutral parent in both), and violated in general by using (4) for both. If the orbitals of $H$ were taken to be restricted open-shell Hartree–Fock orbitals, stationarity under $0\leftrightarrow a$ rotations, which change only the up density, would force $F^\uparrow_{0a}=0$, and likewise $F^\downarrow_{i0}=0$. Only the $D\to V$ term of (8) would remain.

**Why $\gamma$ is an effective parameter.** Equations (7) and (8) hold for the full $K_{rs}=\gamma_{rs}c_{0r}c_{0s}$. In an odd alternant $K$ vanishes between neighbours, which belong to different classes, but not between two starred atoms. If all such two-centre integrals had one value $\gamma'$, then $K=\gamma'c_0c_0^T+(\gamma_{11}-\gamma')\,\mathrm{diag}(c_{0r}^2)$. The first term has no elements between different Hückel orbitals and produces no response. The effective parameter is $\gamma=\gamma_{11}-\gamma'$, exactly so in allyl, where $\gamma'=\gamma_{13}$.

**Spin contamination.** Write $\hat S^2=\hat S_z^2+\hat S_z+\hat S_-\hat S_+$, so $\langle\hat S^2\rangle=\tfrac34+\|\hat S_+\Phi\|^2$. The operator $\hat S_+$ flips one down orbital, and only its component outside the up space survives the Pauli principle. Terms from different down orbitals are orthogonal, so $\|\hat S_+\Phi\|^2=\mathrm{Tr}[P^\downarrow(1-P^\uparrow)P^\downarrow]$, the sum of squares of the elements of $M=(1-P^\uparrow)P^\downarrow$. At zeroth order $M=0$. At first order $M=(1-P_0^\uparrow)\delta P^\downarrow-\delta P^\uparrow P_0^\downarrow$, and both terms have only elements with row $a\in V$ and column $i\in D$, giving $x^\downarrow_{ia}-x^\uparrow_{ia}$. Hence
$$\langle\hat S^2\rangle-\tfrac34=\sum_{i\in D,\,a\in V}\Big(\frac{K_{ia}}{\varepsilon_i-\varepsilon_a}\Big)^2+\dots\tag{11}$$
The contamination does not spoil (2). In Rayleigh–Schrödinger theory for the spin-free many-electron Hamiltonian scaled by $g$, a single excitation has amplitude $gV^\sigma_{ia}/(\varepsilon_i-\varepsilon_a)$, the same as in UHF, and double excitations do not contribute to a one-electron expectation value at first order. The exact doublet thus has the populations (7), and for a one-centre interaction (2), at first order, and spin projection of them is not called for.

## Worked example

The chosen inputs, roughly typical of carbon π radicals, are $\alpha=0$, $\beta=-0.18$ Ry ($-2.449$ eV), $\lambda=1.2$ and $Q=-2.30\times10^{-8}$ Ry, equivalent to $-2.700$ mT. Then $\gamma=2\times1.2\times0.18=0.432$ Ry (5.878 eV).

### Allyl

The levels are $\sqrt2\beta,\,0,\,-\sqrt2\beta$, or $-0.2546,\ 0,\ 0.2546$ Ry, with $c_1=(\tfrac12,\tfrac1{\sqrt2},\tfrac12)$, $c_0=(\tfrac1{\sqrt2},0,-\tfrac1{\sqrt2})$, $c_3=(\tfrac12,-\tfrac1{\sqrt2},\tfrac12)$ and $\rho^0=(\tfrac12,0,\tfrac12)$. The perturbation is symmetric under reflection and $\psi_0$ is antisymmetric, so only the pair $1\to3$ contributes. With $v_r=c_{1r}c_{3r}=(\tfrac14,-\tfrac12,\tfrac14)$, $K_{13}=\gamma\sum_rv_r\rho^0_r=\gamma/4$ (orbital indices), and the mixing is
$$x=\frac{-K_{13}}{\varepsilon_1-\varepsilon_3}=\frac{\gamma/4}{2\sqrt2\,|\beta|}=\frac{\lambda}{4\sqrt2}=0.2121 .$$
Then $\delta\rho_r=2xv_r$ gives $\rho_2=-x=-0.2121$ and $\rho_1=\rho_3=\tfrac12+x/2=0.6061$. From (11), $\langle\hat S^2\rangle\approx0.75+0.2121^2=0.795$.

For the diagonalization, $\alpha_1'=\alpha_3'=\lambda\beta$. In the basis $(\chi_1+\chi_3)/\sqrt2,\ \chi_2$ and with $\varepsilon=\xi\beta$, the block has rows $(\lambda,\sqrt2)$ and $(\sqrt2,0)$, so $\xi^2-\lambda\xi-2=0$. The lowest level is $\xi=(\lambda+w)/2$ with $w=\sqrt{\lambda^2+8}$; the antisymmetric level $\xi=\lambda$ lies above it for every $\lambda$. The second row gives $\sqrt2\,a=\xi b$ for the eigenvector $(a,b)$, so $b^2=2/(2+\xi^2)$. Using $\xi^2=\lambda\xi+2$, $2+\xi^2=4+\lambda(\lambda+w)/2=w(w+\lambda)/2$, and with $(w+\lambda)(w-\lambda)=8$, $b^2=(w-\lambda)/(2w)$. Subtracting $c_{12}^2=\tfrac12$,
$$\rho^{\mathrm{diag}}_2=-\frac{\lambda}{2\sqrt{\lambda^2+8}}=-\frac{1.2}{2\sqrt{9.44}}=-0.1953,\qquad\rho_1^{\mathrm{diag}}=\frac{1+0.1953}{2}=0.5976 .$$
For small $\lambda$ this tends to $-\lambda/(4\sqrt2)$. It is odd in $\lambda$, as (10) requires when symmetry keeps $c_0'=c_0$, and it saturates at $-\tfrac12$ for large $\lambda$.

Self-consistent UHF with the same $\gamma$ and $\theta=\tfrac12$ (the value for which A3 holds with a uniform core; beyond first order the result does depend on $\theta$) gives $0.7214,\ -0.4429,\ 0.7214$, about twice the first-order polarization. The reason is the feedback. An induced spin density proportional to $v$ is itself a source, and $-\gamma\pi^\downarrow v=2\gamma|v|^2v/(2\sqrt2|\beta|)$ with $|v|^2=\tfrac38$, which is $3xv=0.636\,v$. The linear geometric series would multiply $x$ by $1/(1-0.636)\approx2.75$, but the response saturates. With $\rho_2=-y$ and $\rho_1=(1+y)/2$, the charges stay at 1 by Lemma 4(ii), and the two spins see shifts $\mp\gamma\rho_r/2$, that is a terminal-minus-central shift $\pm\delta\beta$ with $\delta=\lambda(\rho_1-\rho_2)=\lambda(1+3y)/2$. The $2\times2$ result above, with $\pm\delta$ in place of $\lambda$, gives $b^2=\tfrac12\mp\delta/(2\sqrt{\delta^2+8})$, so $y=\delta/\sqrt{\delta^2+8}$. Replacing the root by $\sqrt8$ reproduces the geometric series, while the full equation is solved by $y=0.4429$, $\delta=1.397$. At $\lambda=1.2$ the expansion parameter is not small, so McLachlan's populations are not an approximation to converged UHF with the same $\gamma$; a value of $\lambda$ fitted to couplings belongs to the formula with which it was fitted.

### Benzyl

The starred atoms are CH$_2$, both ortho and para. The zero-sum rule at a meta atom gives $c_o=-c_p$, and at the ipso atom $c_{\mathrm{CH_2}}=-2c_o$. Normalization gives $\rho^0=\tfrac47$ on CH$_2$ and $\tfrac17$ on ortho and para. The levels of $H$ are $0,\ \pm0.1800,\ \pm0.2267,\ \pm0.3782$ Ry. The needed polarizabilities are:

| | CH$_2$ | ipso | ortho | meta | para |
|---|---|---|---|---|---|
| $\beta\pi_{r,\mathrm{CH_2}}$ | 0.4115 | −0.1323 | −0.0716 | −0.0099 | −0.1162 |
| $\beta(\pi_{ro}+\pi_{ro'})$ | −0.1432 | −0.1455 | 0.4151 | −0.2665 | −0.0085 |
| $\beta\pi_{rp}$ | −0.1162 | −0.0397 | −0.0042 | −0.1323 | 0.4290 |

In Ry$^{-1}$ the first row is $-2.2864,\ 0.7351,\ 0.3977,\ 0.0551,\ 0.6457$, and the sum rule reads $-2.2864+0.7351+2(0.3977)+2(0.0551)+0.6457=0.0000$. The ipso and meta entries are positive, as (d) requires. The ortho and para entries are positive too, although in a closed-shell alternant $G_{rs}(iy)$ is imaginary within a class and such entries are negative; the SOMO terms override that rule. Formula (3) gives
$$\rho_{\mathrm{CH_2}}=0.5714+1.2\,\frac{4(0.4115)-0.1432-0.1162}{7}=0.5714+0.2377=0.809,$$
$$\rho_{\mathrm{meta}}=1.2\,\frac{4(-0.0099)-0.2665-0.1323}{7}=-0.0752,$$
and likewise for the other atoms. For the diagonalization the shifts are $-0.432\times0.5714=-0.2469$ Ry and $-0.0617$ Ry. The first exceeds the gap of 0.18 Ry, so the sufficient condition fails and the levels must be inspected. The third and fourth levels of $H'$ are $-0.2135$ and $-0.1468$ Ry, 0.0667 Ry apart. The antisymmetric block with rows $(-0.0617,\beta)$ and $(\beta,0)$ has the lower root $-0.03085-\sqrt{0.03085^2+0.18^2}=-0.2135$ Ry, so the third level is still the antisymmetric bonding orbital and the assignment is sound. The sums over $D$ change from 0.2143 to 0.6099 on CH$_2$ and from 0.5000 to 0.4148 on meta, so $\rho_{\mathrm{CH_2}}^{\mathrm{diag}}=0.5714+0.6099-0.2143=0.967$ and $\rho_{\mathrm{meta}}^{\mathrm{diag}}=-0.0852$.

| | CH$_2$ | ipso | ortho | meta | para |
|---|---|---|---|---|---|
| Hückel | 0.5714 | 0 | 0.1429 | 0 | 0.1429 |
| $D\to V$ part | 0.0589 | −0.1225 | 0.0699 | −0.0752 | 0.0740 |
| SOMO part | 0.1789 | 0 | −0.0486 | 0 | −0.0817 |
| first order (3) | 0.8092 | −0.1225 | 0.1642 | −0.0752 | 0.1352 |
| one diagonalization (4) | 0.9671 | −0.1832 | 0.1606 | −0.0852 | 0.0651 |
| self-consistent UHF, $\theta=\tfrac12$ | 0.7817 | −0.2971 | 0.4079 | −0.3371 | 0.3739 |

The two implementations disagree badly here: by 0.158 on CH$_2$ and by a factor of two on para. The theorem is not violated. The largest deviation over the atoms is $4.516\times10^{-5}$ at $\lambda=0.02$ and $1.125\times10^{-5}$ at $\lambda=0.01$, an order of 2.004, and the coefficient $4.516\times10^{-5}/0.02^2=0.113$ extrapolates to $0.113\times1.2^2=0.163$ at $\lambda=1.2$. This sets the scale only, since higher orders are not small there. Equation (10) gives the main source. Inserting the level $-0.1468$ Ry in the secular equations of $H'$ gives coefficients in the ratio $1:-0.556:-0.727:0.212:0.900$ on CH$_2$, ipso, ortho, meta and para, so the weight of CH$_2$ in the middle orbital falls from 0.57 to 0.31. The even part (10) is then about 0.13, and the remaining 0.025 or so comes from odd terms of order $\lambda^3$ and higher, so the closeness of 0.163 to 0.158 is partly a cancellation. In this molecule, where the largest shift exceeds the gap, (4) is a poor stand-in for (3).

The table also shows that three quarters of the first-order gain on CH$_2$ (0.1789 of 0.2378) is reshaping of the SOMO, while the negative populations are pure polarization. Formula (11) gives $\langle\hat S^2\rangle=0.7796$, against 1.0858 for the self-consistent solution, in which the feedback has built a strong alternation around the ring.

The couplings from (4) are $Q\rho=-2.2243\times10^{-8}$ Ry ($-2.61$ mT) for CH$_2$, and $-0.43$, $+0.23$, $-0.18$ mT for ortho, meta and para. Formula (3) gives $-2.700\times0.8092=-2.18$ mT for CH$_2$. Observed magnitudes are roughly 1.6, 0.5, 0.2 and 0.6 mT. Both versions get the meta proton right in size and overload CH$_2$ at the expense of para. Hückel plus the $D\to V$ part alone gives $0.6303,\ 0.2128,\ -0.0752,\ 0.2169$, or $-1.70,\ -0.57,\ +0.20,\ -0.59$ mT, which is closer. One molecule with chosen parameters proves little; it shows only that here the excess on CH$_2$ and the deficit on para come from the SOMO term.

To size the two-centre exchange, take Ohno integrals $\gamma_{rs}=2/\sqrt{R_{rs}^2+(2/\gamma_{11})^2}$ with $\gamma_{11}=0.8$ Ry and bond length 2.65 bohr. The one-centre part of $K$ alone gives $\delta\rho=0.4403,\ -0.2268,\ -0.1392$ on CH$_2$, ipso and meta; the full $K$ gives $0.2576,\ -0.1341,\ -0.0805$. The ratios are 0.585, 0.591 and 0.578, so the effective $\gamma$ is near $0.585\times0.8=0.47$ Ry, comparable to the chosen 0.432 Ry. The small ortho and para corrections ($0.0395\to0.0259$, $-0.0141\to-0.0144$) do not follow this scaling.

### Butadiene ions

Both ions have Hückel populations 0.3618 and 0.1382 on atoms 1 and 2. At first order atom 1 of the anion has 0.4578, 0.4338, 0.4098 for $\theta=0,\tfrac12,1$, and the cation has the same values in reverse order, as (b) states. The $\theta$ ambiguity, 0.048, is half of the $\theta=0$ anion correction $0.4578-0.3618=0.096$. Formula (4) for the anion and (9) for the cation are the same calculation and give 0.4577, within 0.0001 of first order. Oddness in $\lambda$ removes only the quadratic error (the allyl correction is also odd and misses by 0.017). The further closeness is not guaranteed for even-alternant ions in general; in butadiene it has a specific cause. With $d=2\lambda(0.3618-0.1382)$, the symmetric and antisymmetric $2\times2$ blocks give the correction $\tfrac14[f(d-1)+f(d+1)]$, $f(\Delta)=\Delta/\sqrt{\Delta^2+4}$, and $f'''(\Delta)=(48\Delta^2-48)(\Delta^2+4)^{-7/2}$ vanishes at $\Delta=\pm1$, so the cubic term is absent as well. The other two, 0.4023 for the anion by (9) and 0.4172 for the cation by (4), have opposite even errors and average to 0.4098.

## What the numerical check tests

The numerical check, in which up and down spin are called alpha and beta, compares the Fock matrix of Lemma 1 with the general four-index expression, and the polarizabilities and Lemma 3 with finite differences of diagonalized matrices. For benzyl and both butadiene ions, three values of $\theta$, and both one-centre and Ohno integrals, it solves the scaled UHF equations to self-consistency and compares the numerical derivative in $g$ with (7), and the computed $\langle\hat S^2\rangle$ with (11). For the one-centre case it also checks (2) and the split (8), using the natural orbital of occupation 1. It evaluates the contour integral of (d) by quadrature, confirms the pairing relations of (b), the slope and sum of (4) and (9), the order of the error for benzyl, and the closed forms for allyl. Equation (10) and the statement about the exact doublet rest on their proofs.

## Values computed for the example and the checks

```
inputs: alpha = 0 Ry, beta = -0.18 Ry (-2.449 eV), lambda = 1.2
gamma = -2 lambda beta = 0.4320 Ry (5.878 eV)
Q = -2.30e-08 Ry = -2.700 mT; Ohno gamma11 = 0.8 Ry, R = 2.65 bohr
ALLYL (atoms 1 2 3; populations dimensionless)
levels (Ry):          -0.2546   0.0000   0.2546
mixing lambda/(4 sqrt2): 0.2121
rho first order:       0.6061  -0.2121   0.6061
rho one diag:          0.5976  -0.1953   0.5976
rho SCF UHF:           0.7214  -0.4429   0.7214
BENZYL
levels H (Ry):   -0.3782  -0.2267  -0.1800  -0.0000   0.1800   0.2267   0.3782
levels H' (Ry):  -0.4342  -0.3123  -0.2135  -0.1468   0.1518   0.1808   0.3422
gap 3-4 of H' = 0.0667 Ry
columns:                 CH2     ipso    ortho     meta     para
rho Hueckel              0.5714   0.0000   0.1429   0.0000   0.1429
alpha' shift (Ry)       -0.2469  -0.0000  -0.0617  -0.0000  -0.0617
pi(r,CH2) (1/Ry)        -2.2864   0.7351   0.3977   0.0551   0.6457
beta*pi(r,CH2)           0.4115  -0.1323  -0.0716  -0.0099  -0.1162
beta*pi(r,o)+(r,o')     -0.1432  -0.1455   0.4151  -0.2665  -0.0085
beta*pi(r,para)         -0.1162  -0.0397  -0.0042  -0.1323   0.4290
drho DV part             0.0589  -0.1225   0.0699  -0.0752   0.0740
drho SOMO part           0.1789   0.0000  -0.0486   0.0000  -0.0817
rho first order          0.8092  -0.1225   0.1642  -0.0752   0.1352
sum_D c^2                0.2143   0.5000   0.4286   0.5000   0.4286
sum_D c'^2               0.6099   0.3168   0.4464   0.4148   0.3509
rho one diag             0.9671  -0.1832   0.1606  -0.0852   0.0651
rho SCF UHF              0.7817  -0.2971   0.4079  -0.3371   0.3739
a_H one diag (1e-8 Ry)  -2.2243   0.4213  -0.3695   0.1959  -0.1498
a_H one diag (mT)       -2.6111   0.4945  -0.4337   0.2300  -0.1759
drho Ohno 1-centre       0.4403  -0.2268   0.0395  -0.1392  -0.0141
drho Ohno full K         0.2576  -0.1341   0.0259  -0.0805  -0.0144
(ipso carries no proton; its a_H entry is not observable)
<S^2> leading order = 0.7796, SCF UHF = 1.0858 (hbar^2)
one-diag error at lambda 0.02, 0.01: 4.516e-05 1.125e-05, order 2.004
BUTADIENE ions (atoms 1 2)
levels (Ry):  -0.2912  -0.1112   0.1112   0.2912
rho Hueckel:   0.3618   0.1382
theta=0: anion   0.4578   0.0422  cation   0.4098   0.0902
theta=0.5: anion   0.4338   0.0662  cation   0.4338   0.0662
theta=1: anion   0.4098   0.0902  cation   0.4578   0.0422
one diag theta=0: anion   0.4577   0.0423  cation   0.4172   0.0828
one diag theta=1: anion   0.4023   0.0977  cation   0.4577   0.0423
```
